# Ham reduction factors for T⊗e and linear E⊗e Jahn–Teller systems: test program

```python
# Ham reduction factors. Energies in units of hbar*omega unless marked eV; S = E_JT/(hbar omega) of the linear coupling alone (g = 0),
# k = sqrt(2S), (x, y) = dimensionless (Q_theta, Q_eps) of an e mode.
# T x e: H = n+1 + k(x Eth + y Eep). Claims: K(T1)=K(T2)=exp(-3S/2), K(E)=1; for lam L.s, s=1/2, to second order in lam:
#   quartet-doublet = 1.5 lam K + 0.75 lam^2 fa, centroid shift = -lam^2 fb/2,
#   fa = exp(-3S) G(3S/2), fb = exp(-3S) G(3S), G(u) = sum u^n/(n n!).
# E x e: H = n+1 + k(x Uth + y Uep) + g[(x^2-y^2) Uth - 2xy Uep]; p reduces A2, q reduces U.
#   Claims: q = (1+p)/2 - 2w, w = weight of A2 vibrational functions; w = 0 for one linear mode;
#   J = L - A2/2 conserved, ground j = 1/2, f0 > f1 > 0, p -> 1-4S (weak), 1/(16 S^2) (strong);
#   leading w = g^2 k^2/12 (quadratic), 2 S1 S2 ((w2-w1)/(w1+w2))^2 (two modes).
import itertools, functools
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh, expm_multiply
from scipy.linalg import eigh, eigvalsh, eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy import constants as C

r3 = np.sqrt(3.0)
Eth, Eep = np.diag([0.5, 0.5, -1.0]), np.diag([-r3/2, r3/2, 0.0])
Uth, Uep = np.array([[-1.0, 0], [0, 1]]), np.array([[0, 1.0], [1, 0]])
A2 = np.array([[0, -1j], [1j, 0]])
pauli = [Uep, A2, -Uth]
Lorb = [np.array([[-1j*(a-b)*(b-c)*(c-a)/2 for c in range(3)] for b in range(3)]) for a in range(3)]
T2xy = np.array([[0, 1.0, 0], [1, 0, 0], [0, 0, 0]])
assert np.allclose(Lorb[0]@Lorb[1] - Lorb[1]@Lorb[0], 1j*Lorb[2])
kron = lambda A, B: sp.kron(sp.csr_matrix(A), B, format='csr')

# covariance of the coupling matrices under the 24 proper cubic rotations
count = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        if np.linalg.det(R) < 0:
            continue
        count += 1
        Es, Us = [Eth, Eep], [Uth, Uep]
        D = np.array([[np.trace(a@R@b@R.T)/1.5 for b in Es] for a in Es])
        assert np.allclose(D@D.T, np.eye(2))
        for b in range(2):
            assert np.allclose(R@Es[b]@R.T, D[0, b]*Eth + D[1, b]*Eep)
            assert np.allclose(D@Us[b]@D.T, D[0, b]*Uth + D[1, b]*Uep)
        assert np.allclose(D@A2@D.T, np.linalg.det(D)*A2)
assert count == 24

@functools.lru_cache(None)
def fock(nosc, nmax):
    states = [s for s in itertools.product(range(nmax+1), repeat=nosc) if sum(s) <= nmax]
    index = {s: i for i, s in enumerate(states)}
    ops = []
    for o in range(nosc):
        ent = [(index[s[:o]+(s[o]-1,)+s[o+1:]], i, np.sqrt(s[o])) for i, s in enumerate(states) if s[o]]
        rows, cols, vals = zip(*ent)
        ops.append(sp.csr_matrix((vals, (rows, cols)), shape=(len(states),)*2))
    return np.array(states), ops

def linear_h(Mth, Mep, freqs, Ss, nmax):
    states, a = fock(2*len(freqs), nmax)
    one = np.eye(Mth.shape[0])
    H = None
    for i, (w, s) in enumerate(zip(freqs, Ss)):
        ax, ay = a[2*i], a[2*i+1]
        term = w*(kron(one, sp.diags(states[:, 2*i] + states[:, 2*i+1] + 1.0))
                  + np.sqrt(s)*(kron(Mth, ax+ax.T) + kron(Mep, ay+ay.T)))
        H = term if H is None else H + term
    return H.tocsr(), len(states)

def lowest(H):
    if H.shape[0] <= 700:
        e, v = eigh(H.toarray(), subset_by_index=[0, 0])
    else:
        e, v = eigsh(H, k=1, which='SA', v0=np.random.default_rng(1).random(H.shape[0]))
    return e[0], v[:, 0]

# ---------- model parameters ----------
hw, EJT, mass_u, lam, delta = 0.040, 0.060, 20.0, 0.010, 0.002
S = EJT/hw
ell = C.hbar/np.sqrt(mass_u*C.atomic_mass*hw*C.e)*1e10
kappa = hw/ell**2
V = np.sqrt(2*kappa*EJT)
cm = C.e/(C.h*C.c*100)
print(f"inputs: hw = {hw:.3f} eV, E_JT = {EJT:.3f} eV, M = {mass_u:.0f} u")
print(f"inputs: lambda = {lam:.3f} eV, delta = {delta:.3f} eV")
print(f"S = {S:.3f}, k = {np.sqrt(2*S):.4f}, length sqrt(hbar/M w) = {ell:.5f} A")
print(f"force constant = {kappa:.4f} eV/A^2, V = {V:.4f} eV/A")

# ---------- T x e ----------
sheet = lambda Q, A, B: 0.5*kappa*(Q[0]**2+Q[1]**2) + np.linalg.eigvalsh(V*(Q[0]*A+Q[1]*B))[0]
mins = []
for t in (0.3, 2.4, 4.5):
    res = minimize(sheet, 0.1*np.array([np.cos(t), np.sin(t)]), args=(Eth, Eep),
                   method='Nelder-Mead', options=dict(xatol=1e-10, fatol=1e-15, maxiter=4000))
    assert abs(res.fun + EJT) < 1e-10 and abs(np.hypot(*res.x) - V/kappa) < 1e-6
    mins.append(res.x)
for i, j in ((0, 1), (1, 2), (0, 2)):
    assert abs(np.linalg.norm(mins[i]-mins[j]) - r3*V/kappa) < 1e-6
dist = np.linalg.norm(mins[0]-mins[1])
ax1 = np.linspace(-0.8, 0.8, 321)
X, Y = np.meshgrid(ax1, ax1)
psi = [np.exp(-((X-m[0])**2 + (Y-m[1])**2)/(2*ell**2)) for m in mins]
ov = np.sum(psi[0]*psi[1])/np.sqrt(np.sum(psi[0]**2)*np.sum(psi[1]**2))
K = np.exp(-1.5*S)
assert abs(ov-K) < 1e-5
print(f"T: rho0 = {np.hypot(*mins[0]):.5f} A, d = {dist:.5f} A, d^2/(4 l^2) = {dist**2/4/ell**2:.4f}")
print(f"T: overlap by quadrature = {ov:.6f}, exp(-3S/2) = {K:.6f}")
for s in (0.1, 0.5, 1.0, 2.0, 3.0):
    H, nv = linear_h(Eth, Eep, [1.0], [s], 24)
    e, v = eigh(H.toarray(), subset_by_index=[0, 2])
    proj = lambda O: np.linalg.eigvalsh(v.T @ (kron(O, sp.identity(nv)) @ v))
    Ks = np.exp(-1.5*s)
    assert np.allclose(e, 1-s, atol=1e-9)
    for O in (Lorb[0], Lorb[2], T2xy):
        assert np.allclose(proj(O), [-Ks, 0, Ks], atol=1e-8)
    assert np.allclose(proj(Eth), [-1, 0.5, 0.5], atol=1e-8)
    print(f"T: S = {s:.1f}  K(T1) diag = {proj(Lorb[2])[2]:.6f}  formula = {Ks:.6f}")
vecs = [lowest(linear_h(Eth[i:i+1, i:i+1], Eep[i:i+1, i:i+1], [1.0, 3.0], [0.5, 0.4], 12)[0])[1] for i in (0, 2)]
K2 = abs(vecs[0]@vecs[1])
assert abs(K2 - np.exp(-1.5*0.9)) < 1e-6
print(f"T two modes (S=0.5,0.4; w2=3w1): K diag = {K2:.6f}, formula = {np.exp(-1.35):.6f}")

def G(u):
    term, total = 1.0, 0.0
    for n in range(1, 80):
        term *= u/n
        total += term/n
    return total
fa, fb = np.exp(-3*S)*G(1.5*S), np.exp(-3*S)*G(3*S)
LS = sum(np.kron(Lorb[a], pauli[a]/2) for a in range(3))
Hs, nv = linear_h(np.kron(Eth, np.eye(2)), np.kron(Eep, np.eye(2)), [1.0], [S], 16)
e_ref = lowest(linear_h(Eth[2:, 2:], Eep[2:, 2:], [1.0], [S], 16)[0])[0]
def so_levels(l):
    e = eigvalsh((Hs + l*kron(LS, sp.identity(nv))).toarray(), subset_by_index=[0, 5])
    dbl, qrt = (e[:2], e[2:]) if l > 0 else (e[4:], e[:4])
    assert np.ptp(dbl) < 1e-9 and np.ptp(qrt) < 1e-9
    return qrt.mean()-dbl.mean(), e.mean()-e_ref
eps = 0.004
(dp, cp), (dm, cmn) = so_levels(eps), so_levels(-eps)
assert abs((dp-dm)/(2*eps)/(1.5*K) - 1) < 1e-3
assert abs((dp+dm)/(2*eps**2)/(0.75*fa) - 1) < 1e-3
assert abs((cp+cmn)/(2*eps**2)/(-0.5*fb) - 1) < 1e-3
dfull, cfull = so_levels(lam/hw)
d1, d2 = 1.5*lam*K, 0.75*lam**2*fa/hw
print(f"T: G(3S/2) = {G(1.5*S):.4f}, G(3S) = {G(3*S):.4f}, exp(-3S) = {np.exp(-3*S):.6f}")
print(f"T: fa = {fa/hw:.4f} 1/eV, fb = {fb/hw:.4f} 1/eV")
print(f"T: small-lambda slope/1.5 = {(dp-dm)/(3*eps):.6f}, curvature/0.75 = {(dp+dm)/(1.5*eps**2)/hw:.4f} 1/eV")
print(f"T: bare splitting = {1.5*lam:.6f} eV, first order = {d1:.6f} eV")
print(f"T: second-order term = {d2:.6f} eV, sum = {d1+d2:.6f} eV")
print(f"T: splitting diag = {dfull*hw:.6f} eV = {dfull*hw*cm:.2f} cm^-1")
print(f"T: centroid shift diag = {cfull*hw:.6f} eV, formula = {-0.5*lam**2*fb/hw:.6f} eV")

# ---------- E x e ----------
for t in (0.0, 0.7, 2.0):
    res = minimize_scalar(lambda r: sheet((r*np.cos(t), r*np.sin(t)), Uth, Uep), bounds=(0.01, 0.5),
                          method='bounded', options=dict(xatol=1e-10))
    assert abs(res.fun + EJT) < 1e-10 and abs(res.x - V/kappa) < 1e-6

def doublet(freqs, Ss, nmax, g=0.0):
    H, nv = linear_h(Uth, Uep, freqs, Ss, nmax)
    states, a = fock(2*len(freqs), nmax)
    if g:
        ax, ay = a[0], a[1]
        x2y2 = 0.5*(ax@ax + (ax@ax).T - ay@ay - (ay@ay).T) + ax.T@ax - ay.T@ay
        xy2 = ax@ay + (ax@ay).T + ax.T@ay + ay.T@ax
        H = (H + g*(kron(Uth, x2y2) - kron(Uep, xy2))).tocsr()
    L = sum(-1j*(a[2*i].T@a[2*i+1] - a[2*i+1].T@a[2*i]) for i in range(1, len(freqs))) \
        + (-1j)*(a[0].T@a[1] - a[1].T@a[0])
    par = (-1)**states[:, 1::2].sum(axis=1)
    par = np.concatenate([par, -par])
    ev, od = np.where(par > 0)[0], np.where(par < 0)[0]
    assert abs(H[ev][:, od]).sum() < 1e-12
    out = []
    for idx, vac in ((ev, 0), (od, nv)):
        e, v = lowest(H[idx][:, idx])
        full = np.zeros(2*nv)
        full[idx] = v
        out.append((e, full*np.sign(full[vac])))
    (e1, th), (e2, ep) = out
    assert abs(e1-e2) < 1e-9
    I = sp.identity(nv)
    qs = [-th@(kron(Uth, I)@th), ep@(kron(Uth, I)@ep), th@(kron(Uep, I)@ep)]
    assert np.ptp(qs) < 1e-9
    p = (ep@(kron(A2, I)@th)).imag
    Psi = (th - 1j*ep)/np.sqrt(2)
    chi0 = (Psi[:nv] + 1j*Psi[nv:])/np.sqrt(2)
    assert np.allclose(expm_multiply((2j*np.pi/3)*L.tocsc(), chi0), chi0, atol=1e-8)
    w = np.sum(np.abs(chi0[par[:nv] < 0])**2)
    assert abs(qs[0] - ((1+p)/2 - 2*w)) < 1e-9
    return dict(E=e1, p=p, q=qs[0], w=w, H=H, L=L, I=I, Lchi=np.linalg.norm(L@chi0))

def chain(s, m=0, n=500):
    i = np.arange(n-1)
    off = -np.sqrt(2*s)*np.sqrt(np.where(i % 2 == 0, i//2+m+1, i//2+1))
    e, v = eigh_tridiagonal(m+1.0+np.arange(n), off, select='i', select_range=(0, 0))
    return e[0], np.sum(v[0::2]**2) - np.sum(v[1::2]**2)

for s in (0.1, 0.5, 1.0, 2.0, 4.0):
    d = doublet([1.0], [s], 30)
    Ej = [chain(s, m)[0] for m in range(4)]
    assert abs(d['q'] - (1+d['p'])/2) < 1e-10 and d['p'] > 0 and d['Lchi'] < 1e-8
    assert abs(d['E']-Ej[0]) < 1e-7 and abs(d['p']-chain(s)[1]) < 1e-7
    assert np.all(np.diff(Ej) > 0)
    print(f"E: S = {s:.1f}  p = {d['p']:.6f}  q = {d['q']:.6f}  (1+p)/2 = {(1+d['p'])/2:.6f}")
dw = doublet([1.0], [1e-4], 6)
assert abs((1-dw['p'])/1e-4 - 4) < 1e-2 and abs((1-dw['q'])/1e-4 - 2) < 1e-2
print(f"E: S = 1e-4: (1-p)/S = {(1-dw['p'])/1e-4:.4f}, (1-q)/S = {(1-dw['q'])/1e-4:.4f}")
ratio = [16*s*s*chain(s)[1] for s in (25.0, 50.0, 100.0)]
assert abs(ratio[2]-1) < abs(ratio[1]-1) < abs(ratio[0]-1)
assert abs(2*ratio[2]-ratio[1]-1) < 1e-2
print("E: 16 S^2 p at S = 25, 50, 100: " + ", ".join(f"{r:.4f}" for r in ratio))
print(f"E: extrapolated 16 S^2 p = {2*ratio[2]-ratio[1]:.4f}")

d = doublet([1.0], [S], 24)
comm = lambda sgn: (lambda J: abs(d['H']@J - J@d['H']).max())(kron(np.eye(2), d['L']) + sgn*0.5*kron(A2, d['I']))
assert comm(-1) < 1e-10 and comm(+1) > 0.1
# radial finite differences for j = 1/2; tolerance set by the h^2 grid error
h, n = 0.01, 1000
r = (np.arange(n)+0.5)*h
off = -np.arange(1, n)*h/(2*h*h*np.sqrt(r[:-1]*r[1:]))
h0 = sp.diags([off, 1/h**2 + r*r/2, off], [-1, 0, 1])
cpl = sp.diags(-np.sqrt(2*S)*r)
Hr = sp.bmat([[h0, cpl], [cpl, h0 + sp.diags(0.5/r**2)]], format='csc')
er, ur = eigsh(Hr, k=1, sigma=-S-1.0)
u = ur[:, 0]*np.sign(ur[:, 0].sum())
u0, u1 = u[:n], u[n:]
a2, b2 = u0@u0, u1@u1
big = u0 > 1e-6*u0.max()
assert np.all(u1[big] > 0) and np.all(u0[big] > u1[big]) and u.min() > -1e-12
assert abs(er[0]-d['E']) < 2e-4 and abs(a2-d['q']) < 2e-4 and abs(a2-b2-d['p']) < 4e-4
split = lambda O, x: np.diff(eigvalsh((d['H'] + x*kron(O, d['I'])).toarray(), subset_by_index=[0, 1]))[0]
for O, f in ((Uth, d['q']), (Uep, d['q']), (A2, d['p'])):
    assert abs(split(O, 1e-3)/2e-3 - f) < 1e-5
print(f"E example: E(j=1/2) = {d['E']*hw:.6f} eV, E(3/2)-E(1/2) = {(chain(S, 1)[0]-d['E'])*hw:.6f} eV")
print(f"E example: p = {d['p']:.6f}, q = {d['q']:.6f}, (1+p)/2 = {(1+d['p'])/2:.6f}")
print(f"E example radial grid: a^2 = {a2:.5f}, b^2 = {b2:.5f}, E = {er[0]*hw:.6f} eV")
sU, sA = split(Uth, delta/hw)*hw, split(A2, delta/hw)*hw
print(f"E example: bare splitting 2 delta = {2*delta:.6f} eV")
print(f"E example: Uth: 2 q delta = {2*d['q']*delta:.6f} eV, diag = {sU:.6f} eV = {sU*cm:.2f} cm^-1")
print(f"E example: A2: 2 p delta = {2*d['p']*delta:.6f} eV, diag = {sA:.6f} eV = {sA*cm:.2f} cm^-1")

# ---------- where the relation fails ----------
deficit = lambda z: (1+z['p'])/2 - z['q']
dq = doublet([1.0], [1.0], 30, g=0.2)
assert deficit(dq) > 1e-4 and dq['Lchi'] > 1e-2
print(f"quadratic S=1, g=0.2: p = {dq['p']:.5f}, q = {dq['q']:.5f}, deficit = {deficit(dq):.5f}, w = {dq['w']:.5f}")
z = doublet([1.0], [0.02**2/2], 8, g=0.02)
rq = deficit(z)/(2*0.02**4/12)
assert abs(rq-1) < 0.02
print(f"quadratic k=g=0.02: deficit/(g^2 k^2/6) = {rq:.4f}")
d2m = doublet([1.0, 3.0], [0.5, 0.5], 12)
assert deficit(d2m) > 1e-3 and d2m['Lchi'] < 1e-7
print(f"two modes S=0.5,0.5, w2=3w1: p = {d2m['p']:.5f}, q = {d2m['q']:.5f}")
print(f"two modes: deficit = {deficit(d2m):.5f}, w = {d2m['w']:.5f}")
z = doublet([1.0, 3.0], [5e-4, 5e-4], 4)
r2 = deficit(z)/(4*5e-4**2*((3-1)/(3+1))**2)
assert abs(r2-1) < 0.02
print(f"two modes S=5e-4 each: deficit/leading formula = {r2:.4f}")
deq = doublet([1.0, 1.0], [0.6, 0.4], 12)
assert abs(deficit(deq)) < 1e-9 and abs(deq['p']-chain(1.0)[1]) < 1e-5
print(f"equal frequencies S=0.6,0.4: p = {deq['p']:.5f}, q = {deq['q']:.5f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
inputs: hw = 0.040 eV, E_JT = 0.060 eV, M = 20 u
inputs: lambda = 0.010 eV, delta = 0.002 eV
S = 1.500, k = 1.7321, length sqrt(hbar/M w) = 0.07229 A
force constant = 7.6552 eV/A^2, V = 0.9584 eV/A
T: rho0 = 0.12520 A, d = 0.21686 A, d^2/(4 l^2) = 2.2500
T: overlap by quadrature = 0.105399, exp(-3S/2) = 0.105399
T: S = 0.1  K(T1) diag = 0.860708  formula = 0.860708
T: S = 0.5  K(T1) diag = 0.472367  formula = 0.472367
T: S = 1.0  K(T1) diag = 0.223130  formula = 0.223130
T: S = 2.0  K(T1) diag = 0.049787  formula = 0.049787
T: S = 3.0  K(T1) diag = 0.011109  formula = 0.011109
T two modes (S=0.5,0.4; w2=3w1): K diag = 0.259240, formula = 0.259240
T: G(3S/2) = 4.5524, G(3S) = 25.8524, exp(-3S) = 0.011109
T: fa = 1.2643 1/eV, fb = 7.1799 1/eV
T: small-lambda slope/1.5 = 0.105399, curvature/0.75 = 1.2643 1/eV
T: bare splitting = 0.015000 eV, first order = 0.001581 eV
T: second-order term = 0.000095 eV, sum = 0.001676 eV
T: splitting diag = 0.001685 eV = 13.59 cm^-1
T: centroid shift diag = -0.000373 eV, formula = -0.000359 eV
E: S = 0.1  p = 0.711820  q = 0.855910  (1+p)/2 = 0.855910
E: S = 0.5  p = 0.297017  q = 0.648509  (1+p)/2 = 0.648509
E: S = 1.0  p = 0.137212  q = 0.568606  (1+p)/2 = 0.568606
E: S = 2.0  p = 0.039547  q = 0.519773  (1+p)/2 = 0.519773
E: S = 4.0  p = 0.006630  q = 0.503315  (1+p)/2 = 0.503315
E: S = 1e-4: (1-p)/S = 3.9984, (1-q)/S = 1.9992
E: 16 S^2 p at S = 25, 50, 100: 1.0642, 1.0310, 1.0152
E: extrapolated 16 S^2 p = 0.9995
E example: E(j=1/2) = -0.036758 eV, E(3/2)-E(1/2) = 0.014235 eV
E example: p = 0.071279, q = 0.535639, (1+p)/2 = 0.535639
E example radial grid: a^2 = 0.53564, b^2 = 0.46436, E = -0.036758 eV
E example: bare splitting 2 delta = 0.004000 eV
E example: Uth: 2 q delta = 0.002143 eV, diag = 0.002131 eV = 17.19 cm^-1
E example: A2: 2 p delta = 0.000285 eV, diag = 0.000285 eV = 2.30 cm^-1
quadratic S=1, g=0.2: p = 0.03924, q = 0.51939, deficit = 0.00023, w = 0.00011
quadratic k=g=0.02: deficit/(g^2 k^2/6) = 1.0020
two modes S=0.5,0.5, w2=3w1: p = 0.14117, q = 0.55381
two modes: deficit = 0.01678, w = 0.00839
two modes S=5e-4 each: deficit/leading formula = 0.9935
equal frequencies S=0.6,0.4: p = 0.13721, q = 0.56861
ALL CHECKS PASSED
```
